\section*{Definitions and premises}

A \emph{Riemann equation} is a linear equation
\begin{equation}\label{eq:riemann}
\psi''+g_1(z)\,\psi'+g_0(z)\,\psi=0
\end{equation}
with rational coefficients whose singular points on the Riemann sphere are regular and lie among $z=0,1,\infty$. At each of these points the indicial equation has two roots, the exponents. We write $p,q,r$ for the differences of the two exponents at $0,1,\infty$. They may be complex, and each is defined up to sign.

A function is \emph{Liouvillian} if it can be built from rational functions by finitely many arithmetic operations, solutions of algebraic equations, integrations and exponentiations. It is \emph{elementary} if logarithms suffice in place of general integrals. We call an equation \emph{solvable} if all its solutions are Liouvillian.

Analytic continuation along a closed loop that avoids the singular points maps the two-dimensional solution space linearly onto itself. These maps form the \emph{monodromy group} $G$. For an equation $u''+Qu=0$ the Wronskian is constant, so $G$ lies in $\mathrm{SL}(2,\mathbb C)$. We take three theorems about such equations as premises.

\begin{itemize}
\item[(P1)] \emph{Kolchin and Schlesinger.} An equation with rational coefficients is solvable if and only if the identity component of its differential Galois group is a solvable group. If all singular points are regular, the Galois group is the Zariski closure of $G$, the smallest algebraic group containing $G$.
\item[(P2)] \emph{Algebraic subgroups of $\mathrm{SL}(2,\mathbb C)$.} Such a subgroup has a solvable identity component if and only if it leaves a line invariant (it is reducible), or is irreducible and permutes a pair of lines, or is finite with a tetrahedral, octahedral or icosahedral image modulo $\pm1$.
\item[(P3)] \emph{Schwarz.} For a Riemann equation the last alternative of (P2) holds if and only if, after reordering and changes of sign, $(p,q,r)$ equals a triple of the following list plus three integers whose sum is even.
\end{itemize}
\begin{equation}\label{eq:schwarz}
\begin{array}{ll}
\text{tetrahedral:} & (\tfrac12,\tfrac13,\tfrac13),\ (\tfrac23,\tfrac13,\tfrac13);\\[3pt]
\text{octahedral:} & (\tfrac12,\tfrac13,\tfrac14),\ (\tfrac23,\tfrac14,\tfrac14);\\[3pt]
\text{icosahedral:} & (\tfrac12,\tfrac13,\tfrac15),\ (\tfrac25,\tfrac13,\tfrac13),\ (\tfrac23,\tfrac15,\tfrac15),\ (\tfrac12,\tfrac25,\tfrac15),\\[3pt]
 & (\tfrac35,\tfrac13,\tfrac15),\ (\tfrac25,\tfrac25,\tfrac25),\ (\tfrac23,\tfrac13,\tfrac15),\ (\tfrac45,\tfrac15,\tfrac15),\\[3pt]
 & (\tfrac12,\tfrac25,\tfrac13),\ (\tfrac35,\tfrac25,\tfrac13).
\end{array}
\end{equation}

Preserving a line or a pair of lines is an algebraic condition, and a finite group is its own closure. The three alternatives of (P2) can therefore be tested on $G$ itself. Steps 1 to 4 express the first two in terms of $p,q,r$.

\section*{Step 1: normal form}

The substitution $\psi=u\exp(-\tfrac12\int g_1\,dz)$ turns \eqref{eq:riemann} into $u''+Qu=0$ with $Q=g_0-g_1'/2-g_1^2/4$. The factor is Liouvillian, so solvability is unchanged. It shifts both exponents at a point by the same amount, so the differences are unchanged too.

Regularity means that $Q$ has at most double poles at $0$ and $1$ and is $O(z^{-2})$ at infinity. Hence $z^2(1-z)^2Q$ is a polynomial of degree at most two, with three coefficients. If $Q\sim Q_0/z^2$ at the origin, the trial solution $z^\rho$ gives $\rho(\rho-1)+Q_0=0$, whose roots differ by $p$ when $Q_0=(1-p^2)/4$. The same argument at $1$ and $\infty$ fixes the other two coefficients:
\begin{equation}\label{eq:normal}
Q=\frac{1-p^2}{4z^2}+\frac{1-q^2}{4(1-z)^2}+\frac{1-p^2-q^2+r^2}{4z(1-z)} .
\end{equation}
The local solutions behave as $z^{(1\pm p)/2}$, $(1-z)^{(1\pm q)/2}$ and, at infinity, $z^{(1\pm r)/2}$, with possible logarithms when a difference is an integer.

The further substitution $u=z^{(1-p)/2}(1-z)^{(1-q)/2}w$ gives the hypergeometric equation
\begin{equation}\label{eq:hyp}
z(1-z)w''+[c-(a+b+1)z]w'-ab\,w=0
\end{equation}
with
\begin{equation}\label{eq:abc}
a=\frac{1-p-q+r}{2},\qquad b=\frac{1-p-q-r}{2},\qquad c=1-p .
\end{equation}
For $c\ne0,-1,-2,\dots$ its solution that is analytic and equal to $1$ at the origin is
\begin{equation}
F(a,b;c;z)=\sum_{j=0}^\infty\frac{(a)_j(b)_j}{(c)_j\,j!}\,z^j ,\qquad |z|<1,
\end{equation}
where $(a)_j=a(a+1)\cdots(a+j-1)$ and $(a)_0=1$.

\section*{Step 2: monodromy traces}

Let $M_0,M_1,M_\infty$ be the monodromy matrices of the normal form for one positive turn around each singular point. We choose the loops so that their product is contractible. Then $M_0M_1M_\infty=1$, and any two of the matrices generate $G$.

One turn around the origin multiplies $z^{(1\pm p)/2}$ by $-e^{\pm i\pi p}$. These are the eigenvalues of $M_0$; a logarithm adds an off-diagonal entry in a triangular basis and leaves them unchanged. Treating the other two points in the same way gives the traces
\begin{equation}\label{eq:traces}
\tau_0=-2\cos\pi p,\qquad \tau_1=-2\cos\pi q,\qquad \tau_\infty=-2\cos\pi r .
\end{equation}
A matrix in $\mathrm{SL}(2,\mathbb C)$ has the same trace as its inverse, so $\operatorname{tr}(M_0M_1)=\tau_\infty$.

\section*{Step 3: an invariant line}

Put $A=M_0$, $B=M_1$ and $C=AB-BA$. The group is reducible when $A$ and $B$ share an eigenvector, and we first show that this is equivalent to $\det C=0$.

A common eigenvector is annihilated by $C$, so it implies $\det C=0$. Conversely, let $\det C=0$. If $C=0$, the matrices commute and share an eigenvector. Otherwise $C$ is traceless, singular and nonzero, so in a suitable basis its single nonzero entry is $C_{12}=1$. Cyclic invariance of the trace gives $\operatorname{tr}(AC)=\operatorname{tr}(BC)=0$, which in this basis reads $A_{21}=B_{21}=0$. The first basis vector is then a common eigenvector.

Since $C$ is traceless,
\begin{equation}
\det C=-\tfrac12\operatorname{tr}(C^2)=\operatorname{tr}(A^2B^2)-\operatorname{tr}(ABAB).
\end{equation}
The Cayley--Hamilton theorem gives $A^2=\tau_0A-1$, $B^2=\tau_1B-1$ and $(AB)^2=\tau_\infty AB-1$. The first trace on the right is thus $\tau_0\tau_1\tau_\infty-\tau_0^2-\tau_1^2+2$ and the second is $\tau_\infty^2-2$, so
\begin{equation}\label{eq:det}
\det C=4+\tau_0\tau_1\tau_\infty-\tau_0^2-\tau_1^2-\tau_\infty^2 .
\end{equation}
We insert \eqref{eq:traces} and apply the sum-to-product formula to each bracket below:
\begin{equation}
\begin{aligned}
\det C&=-4\,[\cos\pi r+\cos\pi(p+q)]\,[\cos\pi r+\cos\pi(p-q)]\\
&=-16\prod_{j=1}^4\cos\frac{\pi\sigma_j}{2},
\end{aligned}
\end{equation}
where
\begin{equation}\label{eq:sums}
\sigma_1=p+q+r,\quad \sigma_2=-p+q+r,\quad \sigma_3=p-q+r,\quad \sigma_4=p+q-r .
\end{equation}
The zeros of $\cos(\pi\sigma/2)$ in the complex plane are the odd integers. Hence $G$ is reducible if and only if one of the four sums is an odd integer.

In this case a solution can be constructed. The eight combinations $\pm p\pm q\pm r$ are the numbers $\pm\sigma_j$, so we can choose signs such that $p+q+r=2n+1$ with an integer $n\ge0$. Then $b=-n$. The left side of \eqref{eq:hyp} maps $z^j$ to
\begin{equation}
j(j-1+c)\,z^{j-1}-(j+a)(j+b)\,z^j .
\end{equation}
It therefore maps the $(n+1)$-dimensional space of polynomials of degree at most $n$ into the $n$-dimensional space of those of lower degree, and annihilates some nonzero polynomial $w$. The corresponding $u$ is elementary, and the second solution $u\int u^{-2}dz$ is Liouvillian.

\section*{Step 4: a permuted pair of lines}

Suppose $G$ is irreducible and permutes two lines. Each of $M_0,M_1,M_\infty$ either preserves both lines or exchanges them. Their product is the identity, so an even number of them exchange the lines, and irreducibility excludes the number zero. Two of the matrices are therefore antidiagonal in a basis along the lines, and so traceless. By \eqref{eq:traces}, two exponent differences lie in $\tfrac12+\mathbb Z$.

Conversely, suppose $G$ is irreducible and two of the three matrices are traceless. Because \eqref{eq:det} is symmetric in the traces, we may call these two $A$ and $B$. Then $A^2=B^2=-1$, and the product $D=AB$ satisfies
\begin{equation}
ADA^{-1}=BDB^{-1}=BA=D^{-1}.
\end{equation}
Equation \eqref{eq:det} becomes $\det C=4-(\operatorname{tr}D)^2$, which is nonzero by irreducibility. Thus $D$ has distinct eigenvalues $\lambda$ and $1/\lambda$. Since $A$ and $B$ conjugate $D$ into its inverse, they exchange its two eigenlines, and $G$ permutes this pair.

\section*{The Kimura--Schwarz criterion}

Steps 3 and 4 and premise (P3) cover the three alternatives of (P2). By (P1), a Riemann equation is solvable if and only if at least one of the following holds.
\begin{itemize}
\item[(K1)] One of $p+q+r$, $-p+q+r$, $p-q+r$, $p+q-r$ is an odd integer.
\item[(K2)] Two of $p,q,r$ lie in $\tfrac12+\mathbb Z$, the third being arbitrary. This is the dihedral family of the Schwarz list.
\item[(K3)] After reordering and changes of sign, $(p,q,r)$ equals a triple in \eqref{eq:schwarz} plus three integers whose sum is even.
\end{itemize}

\section*{Step 5: the $\operatorname{sech}^2$ well as a Riemann equation}

Consider a particle of constant mass $m$ on the whole line $-\infty<X<\infty$, in the potential
\begin{equation}\label{eq:well}
V(X)=-s(s+1)\,E_L\operatorname{sech}^2\frac XL,\qquad E_L=\frac{\hbar^2}{2mL^2},
\end{equation}
with real $s>0$. With $x=X/L$ and $E=-\kappa^2E_L$, the Schr\"odinger equation is
\begin{equation}\label{eq:schr}
\frac{d^2\psi}{dx^2}+s(s+1)\operatorname{sech}^2x\;\psi=\kappa^2\psi .
\end{equation}
We take $\kappa>0$ for $E<0$, and $\kappa=-ik$ with $k>0$ for $E>0$.

Introduce $z=(1-\tanh x)/2$, so that $x\to+\infty$ corresponds to $z\to0$ and $x\to-\infty$ to $z\to1$. Then $\operatorname{sech}^2x=4z(1-z)$, $dz/dx=-2z(1-z)$ and $z/(1-z)=e^{-2x}$. Equation \eqref{eq:schr} becomes
\begin{equation}
\frac{d^2\psi}{dz^2}+\frac{1-2z}{z(1-z)}\frac{d\psi}{dz}+\left[\frac{s(s+1)}{z(1-z)}-\frac{\kappa^2}{4z^2(1-z)^2}\right]\psi=0 .
\end{equation}
Step 1 gives $u=\sqrt{z(1-z)}\,\psi$ and
\begin{equation}
Q=\frac{1-\kappa^2}{4}\left[\frac1{z^2}+\frac1{(1-z)^2}+\frac2{z(1-z)}\right]+\frac{s(s+1)}{z(1-z)} .
\end{equation}
Comparison with \eqref{eq:normal} yields $p^2=q^2=\kappa^2$ and $r^2=1+4s(s+1)$. The differences are therefore $(\kappa,\kappa,2s+1)$, and the sums \eqref{eq:sums} are
\begin{equation}
\sigma_1=2(\kappa+s)+1,\qquad \sigma_2=\sigma_3=2s+1,\qquad \sigma_4=2(\kappa-s)-1 .
\end{equation}
Condition (K1) now reads
\begin{equation}\label{eq:cond}
s\in\mathbb Z\quad\text{or}\quad\kappa-s\in\mathbb Z\quad\text{or}\quad\kappa+s\in\mathbb Z .
\end{equation}
Condition (K2) is equivalent to $\kappa\in\tfrac12+\mathbb Z$, and (K3) requires rational $\kappa$. For noninteger $s$ the solvable cases thus form a countable set of real $\kappa$, and none has $E>0$. The well is solvable at all energies if and only if $s$ is an integer.

To write down a solution, choose the signs $p=q=-\kappa$ and $r=-(2s+1)$ in \eqref{eq:abc}. Then $a=\kappa-s$, $b=\kappa+s+1$ and $c=1+\kappa$, and
\begin{equation}\label{eq:f}
\begin{aligned}
f(x)&=(2\cosh x)^{-\kappa}\,F(\kappa-s,\kappa+s+1;1+\kappa;z)\\
&=e^{-\kappa x}\,F(-s,s+1;1+\kappa;z).
\end{aligned}
\end{equation}
The second form follows from Euler's transformation $F(a,b;c;z)=(1-z)^{c-a-b}F(c-a,c-b;c;z)$. It shows that $f\sim e^{-\kappa x}$ as $x\to+\infty$.

\section*{Step 6: elementary solutions for integer $s$}

For integer $s$ the second series in \eqref{eq:f} ends at $z^s$. Multiplication by $(1+\kappa)_s$ clears its denominators and gives
\begin{equation}
\phi_\kappa(x)=e^{-\kappa x}\,Y_s(t,\kappa),\qquad t=\tanh x,
\end{equation}
where $Y_s$ is a polynomial in both arguments. By continuity, $\phi_\kappa$ solves \eqref{eq:schr} for every complex $\kappa$. It does not vanish identically, because the coefficient of $t^s$ is a nonzero constant. The first three polynomials are
\begin{equation}
\begin{aligned}
Y_1&=\kappa+t,\\
Y_2&=\kappa^2+3\kappa t+3t^2-1,\\
Y_3&=\kappa^3+6\kappa^2t+(15t^2-4)\kappa+15t^3-9t .
\end{aligned}
\end{equation}
Equation \eqref{eq:schr} is even in $\kappa$, so $\phi_{-\kappa}$ is also a solution. The Wronskian is constant and can be evaluated at $x\to+\infty$, where $Y_s\to(1+\kappa)_s$:
\begin{equation}
\phi_\kappa\frac{d\phi_{-\kappa}}{dx}-\phi_{-\kappa}\frac{d\phi_\kappa}{dx}=2\kappa\prod_{j=1}^s(j^2-\kappa^2).
\end{equation}
The pair is an elementary basis unless $\kappa=0,\pm1,\dots,\pm s$. At those values $\phi_\kappa$ is a rational function of $e^x$. The integral in the second solution $\phi_\kappa\int\phi_\kappa^{-2}dx$ is then that of a rational function of $e^x$, which partial fractions make elementary. For integer $s$, all solutions at all energies are therefore elementary.

\section*{Step 7: bound levels for any $s$}

The criterion involves no boundary condition, and \eqref{eq:cond} includes energies that are not levels. For example, $\kappa=s+1$ has the elementary solution $\cosh^{s+1}x$, which is unbounded. We must impose square integrability separately.

For $E\ge0$ the solutions behave at $x\to+\infty$ as combinations of $e^{\pm ikx}$, or of $1$ and $x$, and none is square integrable. For $\kappa>0$ any solution independent of $f$ grows as $e^{\kappa x}$ there, so a bound state must be a multiple of $f$. Gauss's summation theorem states that
\begin{equation}
F(a,b;c;1)=\frac{\Gamma(c)\Gamma(c-a-b)}{\Gamma(c-a)\Gamma(c-b)}
\end{equation}
when $\operatorname{Re}(c-a-b)>0$. In the second form of \eqref{eq:f} this combination of parameters equals $\kappa$, so as $x\to-\infty$
\begin{equation}\label{eq:amp}
e^{\kappa x}f(x)\to\mathcal A(\kappa)=\frac{\Gamma(1+\kappa)\,\Gamma(\kappa)}{\Gamma(1+\kappa+s)\,\Gamma(\kappa-s)} .
\end{equation}
Unless $\mathcal A=0$, the function $f$ grows exponentially on the left. For $\kappa>0$ the zeros of $\mathcal A$ are the poles of $\Gamma(\kappa-s)$, namely $\kappa=s-n$ with an integer $n\ge0$. At these values the first series in \eqref{eq:f} is a polynomial, and $f$ decays at both ends. The complete bound spectrum is thus
\begin{equation}\label{eq:levels}
\begin{aligned}
E_n&=-(s-n)^2E_L,\qquad n=0,1,\dots,\quad n<s,\\
\psi_n&\propto\operatorname{sech}^{s-n}x\;F(-n,2s-n+1;1+s-n;z).
\end{aligned}
\end{equation}
Every level satisfies (K1), with $\sigma_4=-(2n+1)$.

\section*{Step 8: reflection}

For $\kappa=-ik$ the function $f$ is a transmitted wave $e^{ikx}$ of unit amplitude on the right. Since $\kappa$ is not an integer, Gauss's connection formula between $z=0$ and $z=1$ applies. Its leading terms for $z\to1$ are
\begin{equation}
\begin{aligned}
F(-s,s+1;1+\kappa;z)&\sim\mathcal A+\mathcal B\,(1-z)^\kappa,\\
\mathcal B&=\frac{\Gamma(1+\kappa)\Gamma(-\kappa)}{\Gamma(-s)\Gamma(s+1)}=\frac{\sin\pi s}{\sin\pi\kappa},
\end{aligned}
\end{equation}
with $\mathcal A$ from \eqref{eq:amp}. The last equality uses Euler's reflection formula twice. Because $1-z\sim e^{2x}$ on the left, $f\sim\mathcal Ae^{ikx}+\mathcal Be^{-ikx}$ there. The potential is real, so the probability current is conserved and $|\mathcal A|^2=1+|\mathcal B|^2$. The reflection probability is
\begin{equation}\label{eq:refl}
R=\frac{|\mathcal B|^2}{|\mathcal A|^2}=\frac{\sin^2\pi s}{\sin^2\pi s+\sinh^2\pi k},\qquad k=\sqrt{E/E_L}.
\end{equation}
It vanishes if and only if $s$ is an integer. Within the family \eqref{eq:well}, the reflectionless wells are the same as those solvable at all energies.

\section*{Numerical illustration: a graded AlGaAs model}

We model an electron at zero in-plane momentum in a graded Al$_y$Ga$_{1-y}$As layer by a single parabolic band. The assumed parameters are a constant mass $m=0.07\,m_e$, with $m_e$ the free-electron mass, a length $L=6$~nm and a background aluminium fraction $y_\infty=0.3$. The band edge is assumed linear in composition, $V=U\,(y-y_\infty)$, with an assumed slope $U=0.8$~eV. All numbers below are results of this model.

The grading that produces \eqref{eq:well} is
\begin{equation}
y(X)=y_\infty-\frac{s(s+1)E_L}{U}\operatorname{sech}^2\frac XL ,
\end{equation}
and the energy scale is $E_L=15.1$~meV. The table gives the depth $s(s+1)E_L$, the central composition and the levels \eqref{eq:levels}, measured from the band edge far from the well.

\begin{center}
\begin{tabular}{cccccc}
\hline
$s$ & depth (meV) & $y(0)$ & $E_0$ (meV) & $E_1$ (meV) & $E_2$ (meV)\\
\hline
1 & $30.2$ & $0.262$ & $-15.1$ & none & none\\
2 & $90.7$ & $0.187$ & $-60.5$ & $-15.1$ & none\\
3 & $181.4$ & $0.073$ & $-136.1$ & $-60.5$ & $-15.1$\\
\hline
\end{tabular}
\end{center}

All three central fractions are positive, so each profile stays within $0<y<1$. Each unit increase of $s$ keeps the previous levels and adds a deeper one.

At an incident energy $E=1$~meV the reduced wave number is $k=0.257$. The three wells have the elementary scattering states $e^{ikx}Y_s(\tanh x,-ik)$ and $R=0$. The intermediate grading $s=\tfrac52$, of depth $132.3$~meV, satisfies none of (K1) to (K3) at this energy. Its scattering states are not Liouvillian, and \eqref{eq:refl} gives $R=0.553$.